# The Pulay force for a moving basis and when it vanishes: test program

```python
"""
Result under test: for a basis phi_m(x;R) that moves with an atom at R,
  dE/dR = HF + P,   HF = integral of n * (dv_ext/dR),
  P = sum_i f_i c_i^+ (dH_basis - eps_i dS_basis) c_i   (operator frozen),
and P = 0 if every d(phi_m)/dR lies in the span of the basis.
Model: 1D crystal, Hartree atomic units, one Bloch vector, contact mean field
  E = sum f <psi|T+v_ext|psi> + (g/2) * integral n^2,  h = T + v_ext + g n.
Bases: LAPW (value and slope matched), APW (value only), local orbitals (LO),
plane waves, and packets that move but always span the same plane waves.
f: occupations, eps: eigenvalues, c: coefficients, S: overlap matrix.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy import constants

CELL, RAD, DEPTH, BACK, G_INT, R0 = 8.0, 1.2, 3.0, 0.3, 0.3, 0.9
BLOCH = 0.3 * 2 * np.pi / CELL
OCC = np.array([2.0, 2.0])
E_LAPW, E_LO, E_APW = (-1.4, 0.3), (3.0, 5.0), (-1.9, -0.3)  # even, odd

# Quadrature offsets from the atom: sphere first, then interstitial region
NS = 60
t_s, w_s = leggauss(NS)
t_i, w_i = leggauss(100)
s_in = RAD * t_s
half_gap = CELL / 2 - RAD
OFFSET = np.concatenate([s_in, CELL / 2 + half_gap * t_i])
W = np.concatenate([RAD * w_s, half_gap * w_i])


def v_atom(s):
    return -DEPTH * np.clip(1 - (s / RAD) ** 2, 0, None) ** 3


def v_ext(x, r_atom):
    s = (x - r_atom + CELL / 2) % CELL - CELL / 2
    return v_atom(s) + BACK * np.cos(2 * np.pi * x / CELL)


def dv_ext_dR(offset):
    s = (offset + CELL / 2) % CELL - CELL / 2
    return -6 * DEPTH * s / RAD**2 * np.clip(1 - (s / RAD) ** 2, 0, None) ** 2


def radial(energy, parity):
    """u and its energy derivative: value, slope, curvature; edge data."""
    def rhs(s, y):
        q = 2 * (v_atom(s) - energy)
        return [y[1], q * y[0], y[3], q * y[2] - 2 * y[0]]
    start = [1.0, 0, 0, 0] if parity == 1 else [0, 1.0, 0, 0]
    right = s_in[NS // 2:]
    y = solve_ivp(rhs, (0, RAD), start, method="DOP853", rtol=1e-12,
                  atol=1e-13, max_step=0.02,
                  t_eval=np.append(right, RAD)).y
    q = 2 * (v_atom(right) - energy)
    z = y[:, :-1]
    result = []
    for k, curv in ((0, q * z[0]), (2, q * z[2] - 2 * z[0])):
        parts = []
        for order, f in enumerate((z[k], z[k + 1], curv)):
            sign = parity * (-1) ** order
            parts.append(np.concatenate([sign * f[::-1], f]))
        result.append((np.array(parts), y[k:k + 2, -1], parity))
    return result


LAPW_FUN = radial(E_LAPW[0], 1) + radial(E_LAPW[1], -1)
APW_FUN = [radial(E_APW[0], 1)[0], radial(E_APW[1], -1)[0]]
LO_FUN = []
for number, par in enumerate((1, -1)):
    u, ud = LAPW_FUN[2 * number:2 * number + 2]
    high = radial(E_LO[number], par)[0]
    ab = np.linalg.solve(np.column_stack([u[1], ud[1]]), -high[1])
    chi_lo = high[0] + ab[0] * u[0] + ab[1] * ud[0]
    LO_FUN.append(chi_lo / np.sqrt(np.sum(W[:NS] * chi_lo[0] ** 2)))


def wave_numbers(m):
    return BLOCH + 2 * np.pi / CELL * np.arange(-m, m + 1)


def augmented(R, m, functions, lo=False):
    """phi, phi', dphi/dR, (dphi/dR)', inner and outer edge slopes."""
    K = wave_numbers(m)
    phi = np.exp(1j * np.outer(R + OFFSET, K))
    dphi = 1j * K * phi
    phiR, dphiR = np.zeros_like(phi), np.zeros_like(phi)
    val = np.array([[f[1][0], f[2] * f[1][0]] for f in functions]).T
    slope = np.array([[f[1][1], -f[2] * f[1][1]] for f in functions]).T
    plane = np.array([np.exp(1j * K * RAD), np.exp(-1j * K * RAD)])
    if len(functions) == 4:
        coef = np.linalg.solve(np.vstack([val, slope]),
                               np.vstack([plane, 1j * K * plane]))
    else:
        coef = np.linalg.solve(val, plane)
    phase = np.exp(1j * K * R)
    f0, f1, f2 = [np.array([f[0][d] for f in functions]).T @ coef * phase
                  for d in range(3)]
    phi[:NS], dphi[:NS] = f0, f1
    phiR[:NS], dphiR[:NS] = 1j * K * f0 - f1, 1j * K * f1 - f2
    inner, outer = slope @ coef * phase, 1j * K * plane * phase
    if lo:
        def extend(a, columns):
            extra = np.zeros((len(a), 2), complex)
            if columns is not None:
                extra[:NS] = np.array(columns).T
            return np.hstack([a, extra])
        phi = extend(phi, [f[0] for f in LO_FUN])
        dphi = extend(dphi, [f[1] for f in LO_FUN])
        phiR = extend(phiR, [-f[1] for f in LO_FUN])
        dphiR = extend(dphiR, [-f[2] for f in LO_FUN])
        inner, outer = extend(inner, None), extend(outer, None)
    return phi, dphi, phiR, dphiR, inner, outer


def wave_span(R, m, packets):
    """Plane waves, or packets with centres moving at unequal rates."""
    K = wave_numbers(m)
    n = len(K)
    pw = np.exp(1j * np.outer(R + OFFSET, K))
    if packets:
        j = np.arange(n)
        rate = 1 + 0.5 * np.cos(2 * np.pi * j / n)
        centre = j * CELL / n + R * rate
        damp = np.exp(-(np.arange(-m, m + 1) / m) ** 2)
        C = damp[:, None] * np.exp(-1j * np.outer(K, centre))
        CR = -1j * np.outer(K, rate) * C
    else:
        C, CR = np.eye(n, dtype=complex), np.zeros((n, n), complex)
    zero = np.zeros((2, n), complex)
    return pw @ C, (1j * K * pw) @ C, pw @ CR, (1j * K * pw) @ CR, zero, zero


def matrices(b, v):
    phi, dphi = b[0], b[1]
    S = phi.conj().T @ (W[:, None] * phi)
    H = (0.5 * dphi.conj().T @ (W[:, None] * dphi)
         + phi.conj().T @ ((W * v)[:, None] * phi))
    return (H + H.conj().T) / 2, (S + S.conj().T) / 2


def solve(R, builder, g=G_INT):
    b = builder(R)
    vx = v_ext(R + OFFSET, R)
    n = np.zeros(len(W))
    for _ in range(400):
        v = vx + g * n
        H, S = matrices(b, v)
        eps, c = eigh(H, S)
        eps, c = eps[:2], c[:, :2]
        psi, dpsi = b[0] @ c, b[1] @ c
        new = np.abs(psi) ** 2 @ OCC
        change = np.max(np.abs(new - n))
        if g == 0 or change < 1e-10:
            break
        n = n + 0.6 * (new - n)
    else:
        raise RuntimeError("self-consistency not reached")
    kin = 0.5 * np.sum(W * (np.abs(dpsi) ** 2 @ OCC))
    E = kin + np.sum(W * (vx * new + 0.5 * g * new**2))
    return dict(E=E, eps=eps, c=c, n=new, v=v, b=b, S=S,
                psi=psi, dpsi=dpsi)


def weak(a, da, r, v):
    """<a|T+v|psi> for each band, kinetic energy in gradient form."""
    return (0.5 * W @ (da.conj() * r["dpsi"])
            + (W * v) @ (a.conj() * r["psi"]))


def derivative_parts(r):
    b, c = r["b"], r["c"]
    a, da = b[2] @ c, b[3] @ c
    partH = 2 * np.sum(OCC * weak(a, da, r, r["v"]).real)
    partS = 2 * np.sum(OCC * r["eps"] * (W @ (a.conj() * r["psi"])).real)
    jump = 0.5 * (np.abs(b[4] @ c) ** 2 - np.abs(b[5] @ c) ** 2) @ OCC
    hf = np.sum(W * r["n"] * dv_ext_dR(OFFSET))
    return hf, partH, partS, jump[0] - jump[1]


def outside_span(r):
    """Pulay term from the part of dphi/dR orthogonal to the basis span."""
    b, c = r["b"], r["c"]
    a, da = b[2] @ c, b[3] @ c
    D = np.linalg.solve(r["S"], b[0].conj().T @ (W[:, None] * a))
    chi, dchi = a - b[0] @ D, da - b[1] @ D
    fraction = np.sqrt((W @ np.abs(chi) ** 2) / (W @ np.abs(a) ** 2))
    return 2 * np.sum(OCC * weak(chi, dchi, r, r["v"]).real), fraction


def difference(f, h):
    return (f(R0 - 2 * h) - 8 * f(R0 - h)
            + 8 * f(R0 + h) - f(R0 + 2 * h)) / (12 * h)


def energy_slope(builder, g=G_INT):
    return difference(lambda R: solve(R, builder, g)["E"], 0.004)


print(f"cell {CELL} bohr, sphere radius {RAD} bohr, atom at {R0} bohr")
print(f"well depth {DEPTH} hartree, background {BACK} hartree")
print(f"contact strength g {G_INT} hartree*bohr, Bloch vector "
      f"{BLOCH:.6f} 1/bohr")
print("occupations of the two bands:", OCC)
print("LAPW energies even, odd (hartree):", E_LAPW)
print("LO energies even, odd (hartree):", E_LO)
print("APW energies even, odd (hartree):", E_APW)

# Large fixed basis as reference
pw_big = lambda R: wave_span(R, 20, False)
ref = solve(R0, pw_big)
ref_hf = derivative_parts(ref)[0]
assert abs(ref_hf - energy_slope(pw_big)) < 1e-6
print(f"41 plane waves: E {ref['E']:.6f} hartree, "
      f"dE/dR {ref_hf:.6f} hartree/bohr")

# LAPW with and without local orbitals
print("LAPW: E in hartree; HF, P, sum, difference in hartree/bohr")
for with_lo in (False, True):
    for m in (4, 6, 8):
        build = lambda R: augmented(R, m, LAPW_FUN, with_lo)
        r = solve(R0, build)
        hf, pH, pS, surf = derivative_parts(r)
        P = pH - pS
        fd = energy_slope(build)
        assert abs(hf + P - fd) < 1e-6
        assert abs(surf) < 1e-8
        P_out, frac = outside_span(r)
        assert abs(P_out - P) < 1e-7
        assert r["E"] > ref["E"] - 1e-6
        print(f" {2*m+1} waves, LO {'yes' if with_lo else 'no'}: "
              f"E {r['E']:.6f} HF {hf:.6f} P {P:.6f} "
              f"sum {hf+P:.6f} diff {fd:.6f}")
        if m == 8:
            print(f"  H part {pH:.6f}, S part {pS:.6f} hartree/bohr; "
                  f"out-of-span fraction by band {frac[0]:.4f} {frac[1]:.4f}")
            print(f"  band energies {r['eps'][0]:.6f} "
                  f"{r['eps'][1]:.6f} hartree")
best = hf + P
assert abs(best - ref_hf) < 5e-3
to_ev_ang = (constants.physical_constants["Hartree energy in eV"][0]
             / (constants.physical_constants["Bohr radius"][0] * 1e10))
print(f"force, 17 waves with LO: {-best:.6f} hartree/bohr "
      f"= {-best*to_ev_ang:.5f} eV/angstrom")

# Definition with the operator frozen, and the complete matrix derivative
build = lambda R: augmented(R, 6, LAPW_FUN)
r = solve(R0, build, 0.0)
hf, pH, pS, surf = derivative_parts(r)


def quadratic_form(R, r_atom):
    H, S = matrices(build(R), v_ext(R + OFFSET, r_atom))
    c = r["c"]
    return sum(OCC[i] * (c[:, i].conj() @ (H - r["eps"][i] * S)
                         @ c[:, i]).real for i in range(2))


frozen = difference(lambda R: quadratic_form(R, R0), 0.001)
complete = difference(lambda R: quadratic_form(R, R), 0.001)
band_slope = difference(lambda R: OCC @ solve(R, build, 0.0)["eps"], 0.004)
assert abs(frozen - (pH - pS)) < 1e-6
assert abs(complete - band_slope) < 1e-6
assert abs(complete - hf - frozen) < 1e-6
print("g = 0, 13 LAPW waves, hartree/bohr:")
print(f" frozen operator {frozen:.6f}, P formula {pH-pS:.6f}")
print(f" HF {hf:.6f}, complete {complete:.6f}, "
      f"band-sum slope {band_slope:.6f}")

# With a mean field the band sum has a different slope from the energy
band_scf = difference(lambda R: OCC @ solve(R, build)["eps"], 0.004)
total_scf = energy_slope(build)
assert abs(band_scf - total_scf) > 1e-4
print(f"g > 0, 13 LAPW waves: band-sum slope {band_scf:.6f}, "
      f"energy slope {total_scf:.6f} hartree/bohr")

# APW functions have kinks on the moving sphere boundary
apw = lambda R: augmented(R, 6, APW_FUN)
r = solve(R0, apw)
hf, pH, pS, surf = derivative_parts(r)
fd = energy_slope(apw)
assert abs(hf + pH - pS + surf - fd) < 1e-6
assert abs(surf) > 1e-4
print("APW, 13 waves, hartree/bohr:")
print(f" HF {hf:.6f}, volume part {pH-pS:.6f}, surface part {surf:.6f}")
print(f" sum {hf+pH-pS+surf:.6f}, energy difference {fd:.6f}")

# Moving packets whose derivatives stay in the span
pack = lambda R: wave_span(R, 6, True)
r = solve(R0, pack)
hf, pH, pS, surf = derivative_parts(r)
fd = energy_slope(pack)
same = solve(R0, lambda R: wave_span(R, 6, False))
assert abs(pH) > 1e-3 and abs(pS) > 1e-3
assert abs(pH - pS) < 1e-8
assert abs(hf - fd) < 1e-6
assert abs(r["E"] - same["E"]) < 1e-8
print("13 moving packets, derivatives inside the span:")
print(f" E {r['E']:.6f} hartree, above 41 plane waves by "
      f"{r['E']-ref['E']:.6f} hartree")
print(f" H part {pH:.6f}, S part {pS:.6f} hartree/bohr")
print(f" |P| below 1e-8 hartree/bohr: {abs(pH-pS) < 1e-8}")
print(f" HF {hf:.6f}, energy difference {fd:.6f} hartree/bohr")
print("all tests passed")
```

Output:

```
cell 8.0 bohr, sphere radius 1.2 bohr, atom at 0.9 bohr
well depth 3.0 hartree, background 0.3 hartree
contact strength g 0.3 hartree*bohr, Bloch vector 0.235619 1/bohr
occupations of the two bands: [2. 2.]
LAPW energies even, odd (hartree): (-1.4, 0.3)
LO energies even, odd (hartree): (3.0, 5.0)
APW energies even, odd (hartree): (-1.9, -0.3)
41 plane waves: E -2.386376 hartree, dE/dR -0.228668 hartree/bohr
LAPW: E in hartree; HF, P, sum, difference in hartree/bohr
 9 waves, LO no: E -2.380587 HF -0.214936 P -0.012587 sum -0.227523 diff -0.227523
 13 waves, LO no: E -2.380976 HF -0.217376 P -0.010552 sum -0.227928 diff -0.227928
 17 waves, LO no: E -2.381219 HF -0.217993 P -0.010044 sum -0.228037 diff -0.228037
  H part 0.113388, S part 0.123431 hartree/bohr; out-of-span fraction by band 0.1870 0.1869
  band energies -0.996209 0.049297 hartree
 9 waves, LO yes: E -2.385305 HF -0.228655 P 0.000201 sum -0.228454 diff -0.228454
 13 waves, LO yes: E -2.386068 HF -0.229182 P 0.000611 sum -0.228571 diff -0.228571
 17 waves, LO yes: E -2.386119 HF -0.229160 P 0.000575 sum -0.228585 diff -0.228585
  H part 0.198519, S part 0.197944 hartree/bohr; out-of-span fraction by band 0.0645 0.2128
  band energies -1.002229 0.049090 hartree
force, 17 waves with LO: 0.228585 hartree/bohr = 11.75431 eV/angstrom
g = 0, 13 LAPW waves, hartree/bohr:
 frozen operator -0.010586, P formula -0.010586
 HF -0.236849, complete -0.247436, band-sum slope -0.247436
g > 0, 13 LAPW waves: band-sum slope -0.209368, energy slope -0.227928 hartree/bohr
APW, 13 waves, hartree/bohr:
 HF -0.227000, volume part 0.122984, surface part -0.043837
 sum -0.147853, energy difference -0.147853
13 moving packets, derivatives inside the span:
 E -2.383979 hartree, above 41 plane waves by 0.002397 hartree
 H part 0.130433, S part 0.130433 hartree/bohr
 |P| below 1e-8 hartree/bohr: True
 HF -0.228359, energy difference -0.228359 hartree/bohr
all tests passed
```
